**Neutral-donor scattering from the two-electron problem**

The program examines Erginsoy's rate $1/\tau=20N\hbar a_*/m_*$, where $N$ is the neutral-donor density, $a_*$ the donor Bohr radius and $m_*$ the effective mass. It computes singlet and triplet electron-hydrogen phase shifts by diagonalization inside a sphere and integration in the polarization potential outside. It asserts the 1s energy, a Coulomb integral and the polarizability against known values, and the singlet phase against an effective-range prediction at $ka_*=0.2$ built from the computed scattering length and the binding energy of the negative ion. Further assertions cover the low-energy cross section, the p-wave polarization law, angular convergence, the momentum-transfer sum and the scaling from hydrogen to a donor in a static potential. The output shows that the s-wave coefficient stays within 10% of 20 for energies from 0.024 to 0.34 effective Rydbergs. At $ka_*=0.4$ the momentum-transfer coefficient is 26.4, so p waves raise the relaxation rate noticeably above the constant law. For $m_*=0.2\,m_e$, relative permittivity 12 and $N=10^{16}\ \mathrm{cm^{-3}}$, the constant law gives $3.68\times10^{11}\ \mathrm{s^{-1}}$.

## Program and output

```python
# Result under test: neutral shallow donors scatter carriers at the rate
#   1/tau = 20 N hbar a_star / m_star,
# because the s-wave electron-hydrogen cross section is near 20 a_B/k
# in a limited energy window.
# N: donor density, a_star: donor Bohr radius, m_star: effective mass,
# ka: wave number times Bohr radius, G = ka * sigma / a_B^2 (20 in the law).
# The two-electron problem is solved in atomic units inside a sphere and
# joined to an outer electron moving in the polarization potential.
import numpy as np
from numpy.polynomial import legendre as leg
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_yn
from sympy.physics.wigner import wigner_3j, wigner_6j

# ---------- radial finite-element grid with Lobatto points ----------
edges = [0.0, 2.0, 5.0, 9.0, 14.0, 20.0]
deg = 8
P = leg.Legendre.basis(deg)
x = np.concatenate(([-1.0], np.sort(P.deriv().roots().real), [1.0]))
px = P(x)
wx = 2 / (deg * (deg + 1) * px**2)
D = px[:, None] / (px[None, :] * (x[:, None] - x[None, :] + np.eye(deg + 1)))
np.fill_diagonal(D, 0.0)
D[0, 0], D[-1, -1] = -deg * (deg + 1) / 4, deg * (deg + 1) / 4
stiff = D.T @ (wx[:, None] * D)
size = deg * (len(edges) - 1) + 1
r, W, K = np.zeros(size), np.zeros(size), np.zeros((size, size))
for e in range(len(edges) - 1):
    half = (edges[e + 1] - edges[e]) / 2
    s = slice(e * deg, e * deg + deg + 1)
    r[s] = edges[e] + half * (x + 1)
    W[s] += wx * half
    K[s, s] += stiff / half
r, W, K = r[1:], W[1:], K[1:, 1:]          # functions vanish at the origin
n = len(r)
R = edges[-1]
sw = np.sqrt(W)
T2 = K / np.outer(sw, sw)                  # -d2/dr2 plus surface term


def one_body(l):
    return 0.5 * T2 + np.diag(l * (l + 1) / (2 * r**2) - 1 / r)


def coulomb(lam):                          # multipole kernel from Poisson eq.
    V = np.outer(r**lam, r**lam) / R**(2 * lam + 1)
    A = T2[:-1, :-1] + np.diag(lam * (lam + 1) / r[:-1]**2)
    q = (r * sw)[:-1]
    V[:-1, :-1] += (2 * lam + 1) * np.linalg.inv(A) / np.outer(q, q)
    return V


kernels = [coulomb(lam) for lam in range(7)]
n_in = 6                                   # compact orbitals per l
U, H1, edge = [], [], []
for l in range(4):
    F = np.array([sw * r**(l + 1 + j) * np.exp(-r) for j in range(n_in)]).T
    F /= np.linalg.norm(F, axis=0)
    Q = np.linalg.qr(F, mode="complete")[0]
    U.append(Q)
    H1.append(Q.T @ one_body(l) @ Q)
    edge.append(Q[-1] / sw[-1])
E1s = H1[0][0, 0]
psi = U[0][:, 0]
J11 = psi**2 @ kernels[0] @ psi**2
dip = r * psi
alpha = 2 / 3 * dip @ np.linalg.solve(one_body(1) - E1s * np.eye(n), dip)
assert abs(E1s + 0.5) < 1e-5
assert abs(J11 - 5 / 8) < 1e-4
assert abs(alpha - 4.5) < 2e-3


# ---------- antisymmetric two-electron states in the sphere ----------
def angular(L, l1, l2, l3, l4, lam):
    def red(l, m):
        return ((-1)**l * np.sqrt((2 * l + 1) * (2 * m + 1))
                * float(wigner_3j(l, lam, m, 0, 0, 0)))
    six = float(wigner_6j(L, l2, l1, lam, l3, l4))
    return (-1)**(l3 + l2 + L) * six * red(l1, l3) * red(l2, l4)


def block(L, p, q):
    l1, l2, a, b = p
    l3, l4, c, d = q
    V = np.zeros((n, n))
    lo = max(abs(l1 - l3), abs(l2 - l4))
    for lam in range(lo, min(l1 + l3, l2 + l4) + 1, 2):
        V += angular(L, l1, l2, l3, l4, lam) * kernels[lam]
    rho1 = (U[l1][:, :, None] * U[l3][:, None, :]).reshape(n, n * n)
    rho2 = (U[l2][:, :, None] * U[l4][:, None, :]).reshape(n, n * n)
    G4 = (rho1.T @ (V @ rho2)).reshape(n, n, n, n)
    a, b, c, d = a[:, None], b[:, None], c[None, :], d[None, :]
    M = G4[a, c, b, d]
    if (l1, l2) == (l3, l4):
        M = M + H1[l1][a, c] * (b == d) + (a == c) * H1[l2][b, d]
    return M


def inner_states(L, pairs):
    ia, ib = np.indices((n, n))
    conf = []
    for l1, l2 in pairs:
        mask = (ia < n_in) | (ib < n_in)
        if l1 == l2:
            mask &= ia <= ib
        a, b = np.nonzero(mask)
        conf.append((l1, l2, a, b))
    direct = np.block([[block(L, p, q) for q in conf] for p in conf])
    swapped = np.block([[block(L, p, (q[1], q[0], q[3], q[2]))
                         for q in conf] for p in conf])
    same = np.concatenate([(a == b) & (l1 == l2) for l1, l2, a, b in conf])
    norm = np.where(same, 0.5, np.sqrt(0.5))
    out = []
    for sign in (1, -1):                   # singlet, triplet
        surf = []
        for l1, l2, a, b in conf:
            g = np.zeros(len(a))
            if l1 == 0 and l2 == L:
                g += (a == 0) * edge[L][b]
            if l2 == 0 and l1 == L:
                g += sign * (b == 0) * edge[L][a]
            surf.append(g)
        keep = np.ones(len(same), bool) if sign == 1 else ~same
        H = 2 * np.outer(norm, norm) * (direct + sign * swapped)
        H = H[np.ix_(keep, keep)]
        assert np.allclose(H, H.T, atol=1e-8)
        en, C = eigh((H + H.T) / 2)
        out.append((en, ((norm * np.concatenate(surf))[keep] @ C)**2))
    return out


S_small = inner_states(0, [(0, 0), (1, 1), (2, 2)])
S_wave = inner_states(0, [(0, 0), (1, 1), (2, 2), (3, 3)])
P_wave = inner_states(1, [(0, 1), (1, 2), (2, 3)])


# ---------- phase shifts and cross sections ----------
def phase(k, L, state):
    en, f2 = state
    start = np.array([np.sum(f2 / (en - E1s - k * k / 2)), 1.0])
    start /= np.linalg.norm(start)
    end = 60 + 6 / k

    def rhs(t, y):
        return [y[1], (L * (L + 1) / t**2 - alpha / t**4 - k * k) * y[0]]
    sol = solve_ivp(rhs, (R, end), start, method="DOP853",
                    rtol=1e-9, atol=1e-11)
    u, du = sol.y[:, -1]
    z = k * end
    j, dj = spherical_jn(L, z), spherical_jn(L, z, derivative=True)
    y, dy = spherical_yn(L, z), spherical_yn(L, z, derivative=True)
    S, dS = z * j, k * (j + z * dj)
    C, dC = -z * y, -k * (y + z * dy)
    delta = np.arctan2(-(S * du - u * dS), C * du - u * dC)
    if L == 0:
        return delta % np.pi
    return (delta + np.pi / 2) % np.pi - np.pi / 2


def parts(k, states=S_wave):               # singlet and triplet parts of G
    ds, dt = (phase(k, 0, st) for st in states)
    return np.pi * np.sin(ds)**2 / k, 3 * np.pi * np.sin(dt)**2 / k


def G_s(k):
    return sum(parts(k))


def born_tail(k, l):                       # polarization phase for l >= 1
    return np.pi * alpha * k * k / ((2*l - 1) * (2*l + 1) * (2*l + 3))


def all_phases(k):
    return [np.array([phase(k, 0, S_wave[i]), phase(k, 1, P_wave[i]),
                      born_tail(k, 2), born_tail(k, 3), 0.0])
            for i in (0, 1)]


def G_transport(k, ph):
    lp = np.arange(1, 5)
    return 4 * np.pi / k * sum(
        wt * np.sum(lp * np.sin(d[:-1] - d[1:])**2)
        for wt, d in zip((0.25, 0.75), ph))


def scattering_length(state):              # exact zero-energy outer solution
    en, f2 = state
    q = np.sum(f2 / (en - E1s))
    beta = np.sqrt(alpha)
    t = beta / R
    c, s = np.cos(t), np.sin(t)
    ca = R * c - q * (c + t * s)
    cb = R * s - q * (s - t * c)
    return beta * ca / cb


a_s, a_t = (scattering_length(st) for st in S_wave)
sigma0 = np.pi * (a_s**2 + 3 * a_t**2)
binding = E1s - S_wave[0][0][0]
assert binding > 0 and a_s > 0
kb = np.sqrt(2 * binding)
r_eff = 2 * (kb - 1 / a_s) / kb**2
k_test = 0.2
d_eff = np.arctan2(k_test, -1 / a_s + r_eff * k_test**2 / 2) % np.pi
d_dir = phase(k_test, 0, S_wave[0])
assert abs(d_eff - d_dir) < 0.08           # shape terms are neglected
low_ratio = G_s(0.02) / (0.02 * sigma0)
assert abs(low_ratio - 1) < 0.08           # finite-k terms at ka = 0.02
G_conv = sum(parts(0.3, S_small)), G_s(0.3)
assert abs(G_conv[0] / G_conv[1] - 1) < 0.02
tail_int = quad(lambda z: spherical_jn(2, z)**2 / z**2, 1e-8, 200,
                limit=500)[0]
assert abs(alpha * 0.25 * tail_int / born_tail(0.5, 2) - 1) < 1e-3
p_mean = 0.25 * phase(0.1, 1, P_wave[0]) + 0.75 * phase(0.1, 1, P_wave[1])
assert abs(p_mean - born_tail(0.1, 1)) < 0.004   # exchange is left out

k_lo = brentq(lambda k: G_s(k) - 18, 0.05, 0.25, xtol=1e-5)
k_hi = brentq(lambda k: G_s(k) - 18, 0.40, 0.75, xtol=1e-5)
scan = np.linspace(k_lo, k_hi, 21)
G_scan = np.array([G_s(k) for k in scan])
assert G_scan.min() > 17.99 and G_scan.max() < 22.0

# momentum-transfer sum against direct integration over angle
ph = all_phases(0.4)
mu, wmu = leg.leggauss(24)
direct_m = 0.0
for wt, d in zip((0.25, 0.75), ph):
    amp = sum((2*l + 1) * np.exp(1j * d[l]) * np.sin(d[l])
              * leg.Legendre.basis(l)(mu) for l in range(5)) / 0.4
    direct_m += wt * 2 * np.pi * np.sum(wmu * (1 - mu) * abs(amp)**2)
Gm04 = G_transport(0.4, ph)
assert abs(0.4 * direct_m / Gm04 - 1) < 1e-9

# ---------- donor example and test of the scaling law ----------
m_rel, eps, N_cm = 0.2, 12.0, 1e16
m_star, N = m_rel * sc.m_e, N_cm * 1e6
a_star = 4*np.pi*sc.epsilon_0*eps*sc.hbar**2 / (m_star * sc.e**2)
Ry = sc.hbar**2 / (2 * m_star * a_star**2)
Ry_meV = Ry / sc.e * 1e3


def static_sigma(two_m, coul, radius, energy):
    k = np.sqrt(two_m * energy)

    def rhs(t, y):
        pot = -coul * (1 / t + 1 / radius) * np.exp(-2 * t / radius)
        return [y[1], two_m * (pot - energy) * y[0]]
    t0, t1 = 1e-5 * radius, 25 * radius
    sol = solve_ivp(rhs, (t0, t1), [t0, 1.0], method="DOP853",
                    rtol=1e-10, atol=1e-12)
    u, du = sol.y[:, -1]
    delta = np.arctan2(k * u, du) - k * t1
    return 4 * np.pi * np.sin(delta)**2 / k**2


sig_H = static_sigma(2.0, 1.0, 1.0, 0.08)
two_m = 2 * m_star * sc.e / sc.hbar**2 * 1e-18       # 1/(eV nm^2)
coul = sc.e / (4 * np.pi * sc.epsilon_0 * eps) * 1e9  # eV nm
sig_D = static_sigma(two_m, coul, a_star * 1e9, 0.16 * Ry / sc.e)
scaled = sig_D / (a_star * 1e9)**2
assert abs(scaled / sig_H - 1) < 1e-5

unit = N * sc.hbar * a_star / m_star
rate = 20 * unit
tau = 1 / rate
mobility = sc.e * tau / m_star * 1e4
gas = N * a_star**3

print(f"1s energy = {E1s:.6f} hartree")
print(f"1s-1s Coulomb integral = {J11:.6f} hartree")
print(f"polarizability = {alpha:.4f} a_B^3")
print(f"negative-ion binding = {binding:.5f} hartree")
print(f"scattering length singlet = {a_s:.3f} a_B")
print(f"scattering length triplet = {a_t:.3f} a_B")
print(f"zero-energy cross section = {sigma0:.1f} a_B^2")
print(f"effective range from bound state = {r_eff:.3f} a_B")
print(f"singlet phase ka=0.2: direct {d_dir:.3f} rad")
print(f"singlet phase ka=0.2: effective range {d_eff:.3f} rad")
print(f"G(0.02)/(0.02 sigma0) = {low_ratio:.3f}")
print(f"G(0.3), l up to 2 and 3: {G_conv[0]:.3f} {G_conv[1]:.3f}")
print(f"mean p phase ka=0.1 = {p_mean:.5f} rad")
print(f"polarization p phase ka=0.1 = {born_tail(0.1, 1):.5f} rad")
print("s waves: ka, E/Ry, phases (rad), sigma (a_B^2)")
ks = [0.05, 0.1, 0.2, 0.3, 0.4, 0.5, 0.6, 0.7]
table = []
for k in ks:
    d = all_phases(k)
    gs = np.pi * np.sin(d[0][0])**2 / k
    gt = 3 * np.pi * np.sin(d[1][0])**2 / k
    table.append((k, gs, gt, G_transport(k, d), d[0][1], d[1][1]))
    print(f"{k:.2f} {k*k:.4f} {d[0][0]:.3f} {d[1][0]:.3f} {(gs+gt)/k:.1f}")
print("ka, G singlet, triplet, sum; G transport; p phases (rad)")
for k, gs, gt, gm, p0, p1 in table:
    print(f"{k:.2f} {gs:.2f} {gt:.2f} {gs+gt:.2f}; {gm:.2f}; "
          f"{p0:.4f} {p1:.4f}")
print(f"10% window in ka: {k_lo:.3f} to {k_hi:.3f}")
print(f"10% window in E/Ry*: {k_lo**2:.4f} to {k_hi**2:.4f}")
print(f"largest G in window = {G_scan.max():.2f}"
      f" at ka = {scan[G_scan.argmax()]:.2f}")
print(f"static test sigma: hydrogen {sig_H:.5f} a_B^2")
print(f"static test sigma: donor {scaled:.5f} a*^2")
print(f"m*/m_e = {m_rel}, eps = {eps}, N = {N_cm:.1e} cm^-3")
print(f"a* = {a_star*1e9:.4f} nm")
print(f"Ry* = {Ry_meV:.3f} meV")
print(f"window = {k_lo**2*Ry_meV:.3f} to {k_hi**2*Ry_meV:.3f} meV")
print(f"Ry*/4 = {Ry_meV/4:.3f} meV")
print(f"excitation threshold 3Ry*/4 = {0.75*Ry_meV:.3f} meV")
print(f"Erginsoy rate = {rate:.4e} s^-1")
print(f"tau = {tau*1e12:.3f} ps")
print(f"mobility = {mobility:.4e} cm^2/(V s)")
print(f"rate at ka*=0.4, s waves = {unit*G_s(0.4):.4e} s^-1")
print(f"rate at ka*=0.4, transport = {unit*Gm04:.4e} s^-1")
print(f"N a*^3 = {gas:.3e}")
print(f"k*path at window edges = {k_lo**2/(20*gas):.2f}, "
      f"{k_hi**2/(20*gas):.1f}")
print("tests ok")
```

Printed output:

```
1s energy = -0.500000 hartree
1s-1s Coulomb integral = 0.625000 hartree
polarizability = 4.5000 a_B^3
negative-ion binding = 0.02760 hartree
scattering length singlet = 5.980 a_B
scattering length triplet = 1.768 a_B
zero-energy cross section = 141.8 a_B^2
effective range from bound state = 2.454 a_B
singlet phase ka=0.2: direct 2.065 rad
singlet phase ka=0.2: effective range 2.104 rad
G(0.02)/(0.02 sigma0) = 1.029
G(0.3), l up to 2 and 3: 21.578 21.569
mean p phase ka=0.1 = 0.00936 rad
polarization p phase ka=0.1 = 0.00942 rad
s waves: ka, E/Ry, phases (rad), sigma (a_B^2)
0.05 0.0025 2.840 3.045 146.0
0.10 0.0100 2.552 2.939 135.3
0.20 0.0400 2.065 2.717 100.8
0.30 0.0900 1.695 2.500 71.9
0.40 0.1600 1.414 2.294 52.3
0.50 0.2500 1.199 2.105 38.8
0.60 0.3600 1.039 1.933 29.4
0.70 0.4900 0.929 1.780 22.5
ka, G singlet, triplet, sum; G transport; p phases (rad)
0.05 5.54 1.76 7.30; 7.46; 0.0020 0.0025
0.10 9.70 3.83 13.53; 14.13; 0.0063 0.0104
0.20 12.17 7.98 20.15; 22.17; 0.0149 0.0453
0.30 10.31 11.26 21.57; 25.47; 0.0162 0.1067
0.40 7.66 13.24 20.90; 26.36; 0.0092 0.1871
0.50 5.45 13.97 19.42; 25.18; -0.0021 0.2705
0.60 3.89 13.73 17.62; 22.39; -0.0120 0.3412
0.70 2.88 12.88 15.76; 18.93; -0.0154 0.3926
10% window in ka: 0.154 to 0.580
10% window in E/Ry*: 0.0237 to 0.3362
largest G in window = 21.57 at ka = 0.30
static test sigma: hydrogen 59.60117 a_B^2
static test sigma: donor 59.60117 a*^2
m*/m_e = 0.2, eps = 12.0, N = 1.0e+16 cm^-3
a* = 3.1751 nm
Ry* = 18.897 meV
window = 0.447 to 6.352 meV
Ry*/4 = 4.724 meV
excitation threshold 3Ry*/4 = 14.173 meV
Erginsoy rate = 3.6757e+11 s^-1
tau = 2.721 ps
mobility = 2.3925e+04 cm^2/(V s)
rate at ka*=0.4, s waves = 3.8411e+11 s^-1
rate at ka*=0.4, transport = 4.8444e+11 s^-1
N a*^3 = 3.201e-04
k*path at window edges = 3.70, 52.5
tests ok
```
